# Tensile stress in silicon from a Raman line shift: test program

```python
"""Result under test: for equal biaxial stress in (001) silicon,
stress = b * shift with b = -217 MPa per cm^-1, so a shift of
-1 cm^-1 means +217 MPa (tension) along each in-plane axis.

Symbols: C11, C12, C44 are cubic stiffnesses in GPa; p, q, r are
dimensionless phonon strain parameters; omega0 is the unstrained line.
The phonon model uses round parameters of silicon's rough size. It tests
the sign, the meaning of biaxial and the linear rule; b itself is given.
"""
import numpy as np
from scipy.optimize import brentq

b_given = -217.0             # MPa per cm^-1
omega0 = 520.0               # cm^-1
omega_film = 519.0           # cm^-1
shift_uncertainty = 0.1      # cm^-1
C11, C12, C44 = 166.0, 64.0, 80.0
p, q, r = -1.8, -2.3, -0.7
p_alt, q_alt = -1.4, -1.9

stiffness = np.diag([C11, C11, C11, C44, C44, C44])
for i in range(3):
    for j in range(3):
        if i != j:
            stiffness[i, j] = C12

# Raman tensors for vibration along x, y and z, up to a common factor.
raman_tensors = np.zeros((3, 3, 3))
for axis in range(3):
    i, j = [k for k in range(3) if k != axis]
    raman_tensors[axis, i, j] = raman_tensors[axis, j, i] = 1.0


def strain_from_stress(stress):
    """Voigt order xx, yy, zz, yz, xz, xy; engineering shear strains."""
    return np.linalg.solve(stiffness, np.array(stress, dtype=float))


def raman_modes(stress, p_value=p, q_value=q):
    """All mode shifts and their backscattering intensities."""
    e = strain_from_stress(stress)
    matrix = np.zeros((3, 3))
    for axis in range(3):
        others = e[:3].sum() - e[axis]
        matrix[axis, axis] = p_value * e[axis] + q_value * others
    matrix[1, 2] = matrix[2, 1] = r * e[3]
    matrix[0, 2] = matrix[2, 0] = r * e[4]
    matrix[0, 1] = matrix[1, 0] = r * e[5]
    values, vectors = np.linalg.eigh(matrix)
    shifts = omega0 * (np.sqrt(1.0 + values) - 1.0)
    intensities = []
    for mode in range(3):
        tensor = np.tensordot(vectors[:, mode], raman_tensors, axes=1)
        intensities.append(np.sum(tensor[:2, :2] ** 2))
    return shifts, np.array(intensities)


def visible_shift(stress, p_value=p, q_value=q):
    shifts, intensities = raman_modes(stress, p_value, q_value)
    return shifts[np.argmax(intensities)]


def biaxial(s):
    return [s, s, 0, 0, 0, 0]


def uniaxial(s):
    return [s, 0, 0, 0, 0, 0]


def slope_formula(p_value, q_value):
    modulus = C11 + C12 - 2 * C12**2 / C11
    return omega0 * (q_value - p_value * C12 / C11) / modulus


def numerical_slope(stress_state, p_value=p, q_value=q):
    h = 1e-3                 # GPa
    plus = visible_shift(stress_state(h), p_value, q_value)
    minus = visible_shift(stress_state(-h), p_value, q_value)
    return (plus - minus) / (2 * h)


# Conversion with the given calibration.
shift = omega_film - omega0
stress_answer = b_given * shift
stress_error = abs(b_given) * shift_uncertainty

# Elastic response of a film with a free surface.
stress_gpa = stress_answer / 1000
strain = strain_from_stress(biaxial(stress_gpa))
biaxial_modulus = C11 + C12 - 2 * C12**2 / C11
assert np.isclose(strain[0], stress_gpa / biaxial_modulus, rtol=1e-11)
assert np.isclose(strain[2], -2 * C12 / C11 * strain[0], rtol=1e-11)

# Exactly one mode is visible in backscattering from the surface.
mode_shifts, intensities = raman_modes(biaxial(stress_gpa))
visible = np.argmax(intensities)
hidden_intensity = np.delete(intensities, visible)
assert intensities[visible] > 1.9
assert np.max(hidden_intensity) < 1e-12

# Linear calibration: diagonalization against the short formula.
slope = numerical_slope(biaxial)
slope_alt = numerical_slope(biaxial, p_alt, q_alt)
assert np.isclose(slope, slope_formula(p, q), rtol=1e-6)
assert np.isclose(slope_alt, slope_formula(p_alt, q_alt), rtol=1e-6)
b_model = 1000 / slope
b_alt = 1000 / slope_alt

# Tension lowers the line; the rounded model is close to the given b.
assert mode_shifts[visible] < 0 < stress_answer
assert abs(b_model / b_given - 1) < 0.01

# The visible line senses only the sum of in-plane normal stresses.
mixed_shift = visible_shift([0.3, -0.1, 0, 0, 0, 0.05])
equal_shift = visible_shift(biaxial(0.1))
assert np.isclose(mixed_shift, equal_shift, atol=1e-10)
uniaxial_slope = numerical_slope(uniaxial)
uniaxial_factor = slope / uniaxial_slope
assert np.isclose(uniaxial_factor, 2.0, rtol=1e-6)
stress_uniaxial = uniaxial_factor * stress_answer

# Solve the full frequency equation and test the linearization correction.
full_stress = 1000 * brentq(
    lambda s: visible_shift(biaxial(s)) - shift, 0.0, 1.0, xtol=1e-13
)
linear_stress = b_model * shift
correction_factor = 1 + shift / (2 * omega0)
assert np.isclose(full_stress, linear_stress * correction_factor, rtol=1e-6)

print(f"Reference line: {omega0:.1f} cm^-1")
print(f"Film line: {omega_film:.1f} cm^-1")
print(f"Signed shift: {shift:.1f} cm^-1")
print(f"Given biaxial calibration: {b_given:.0f} MPa per cm^-1")
print(f"Stress along each in-plane axis: {stress_answer:+.0f} MPa")
print(f"Same stress: {stress_gpa:+.3f} GPa")
print(f"Sum of the two in-plane stresses: {2 * stress_answer:.0f} MPa")
print(f"Single-axis stress for same shift: {stress_uniaxial:.0f} MPa")
print(f"Chosen shift uncertainty: {shift_uncertainty:.1f} cm^-1")
print(f"Resulting stress uncertainty: {stress_error:.1f} MPa")
print(f"Model C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Model p, q, r: {p:.1f}, {q:.1f}, {r:.1f} (dimensionless)")
print(f"Model biaxial modulus: {biaxial_modulus:.2f} GPa")
print(f"Model in-plane strain at answer: {100 * strain[0]:.4f} percent")
print(f"Model normal strain at answer: {100 * strain[2]:.4f} percent")
print(f"Model visible shift at answer: {mode_shifts[visible]:.4f} cm^-1")
print(f"Model shift per stress: {slope:.4f} cm^-1 per GPa")
print(f"Model biaxial calibration: {b_model:.1f} MPa per cm^-1")
print(f"Biaxial/uniaxial shift ratio: {uniaxial_factor:.4f} (no unit)")
print(f"Model linear stress for the shift: {linear_stress:.2f} MPa")
print(f"Model full stress for the shift: {full_stress:.2f} MPa")
print(f"Linearization factor: {correction_factor:.6f} (no unit)")
print(f"Alternative p, q: {p_alt:.1f}, {q_alt:.1f} (dimensionless)")
print(f"Alternative calibration: {b_alt:.1f} MPa per cm^-1")
print("every check passed")
```

Printed output:

```
Reference line: 520.0 cm^-1
Film line: 519.0 cm^-1
Signed shift: -1.0 cm^-1
Given biaxial calibration: -217 MPa per cm^-1
Stress along each in-plane axis: +217 MPa
Same stress: +0.217 GPa
Sum of the two in-plane stresses: 434 MPa
Single-axis stress for same shift: 434 MPa
Chosen shift uncertainty: 0.1 cm^-1
Resulting stress uncertainty: 21.7 MPa
Model C11, C12, C44: 166, 64, 80 GPa
Model p, q, r: -1.8, -2.3, -0.7 (dimensionless)
Model biaxial modulus: 180.65 GPa
Model in-plane strain at answer: 0.1201 percent
Model normal strain at answer: -0.0926 percent
Model visible shift at answer: -1.0041 cm^-1
Model shift per stress: -4.6229 cm^-1 per GPa
Model biaxial calibration: -216.3 MPa per cm^-1
Biaxial/uniaxial shift ratio: 2.0000 (no unit)
Model linear stress for the shift: 216.31 MPa
Model full stress for the shift: 216.11 MPa
Linearization factor: 0.999038 (no unit)
Alternative p, q: -1.4, -1.9 (dimensionless)
Alternative calibration: -255.4 MPa per cm^-1
every check passed
```
